# The Contact Knight Shift from Pauli Susceptibility and Fermi-Surface Density: verification in Python

```python
"""Contact Knight shift of a metal with one atom (volume Omega) per cell.

Result under test:
    Gaussian: K = (8 pi/3) chi_at P_F,    SI: K = (2/3) chi_at_SI P_F
chi_at : Pauli spin susceptibility per atom = mu_B^2 N(E_F) (Gaussian)
N(E_F) : density of states per atom, both spins
P_F    : Fermi-surface average, weight dS/|grad_k E|, of |psi_k(0)|^2,
         with psi_k normalised to one in the atomic volume Omega.
Model: bcc crystal with a Gaussian well at each nucleus, one electron per atom.
Hartree atomic units are used unless a name or label says otherwise.
"""
import numpy as np
from scipy.linalg import eigh
from scipy import constants as const

pi = np.pi
alpha = const.fine_structure
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
mu_B_SI = const.physical_constants["Bohr magneton"][0]
mu_B = alpha / 2                       # Gaussian atomic units

lattice = 8.0
well_depth = 0.25
well_width = 1.3
Omega = lattice**3 / 2
recip = 2 * pi / lattice


# ---------- field at the origin of a magnetisation m(r) along z ----------
def nuclear_field(m):
    """Biot-Savart field of the current curl(m z), and the dipole integral."""
    xr, wr = np.polynomial.legendre.leggauss(60)
    r1, wr = 3.5 * (xr + 1), 3.5 * wr
    c1, wc = np.polynomial.legendre.leggauss(12)
    f1 = 2 * pi * np.arange(16) / 16
    r, c, f = np.meshgrid(r1, c1, f1, indexing="ij")
    weight = wr[:, None, None] * wc[None, :, None] * (2 * pi / 16) * r**2
    s = np.sqrt(1 - c**2)
    pos = np.array([r * s * np.cos(f), r * s * np.sin(f), r * c])
    step = 1e-4
    grad = []
    for i in range(3):
        d = np.zeros((3, 1, 1, 1))
        d[i] = step
        grad.append((m(*(pos + d)) - m(*(pos - d))) / (2 * step))
    current = np.array([grad[1], -grad[0], np.zeros_like(r)])
    integrand = np.cross(current, -pos, axis=0)[2] / r**3
    dipole = np.sum(weight * m(*pos) * (3 * c**2 - 1) / r**3)
    return np.sum(weight * integrand), dipole


def m_cubic(x, y, z):
    return np.exp(-x*x - y*y - z*z) * (1 + 0.5 * (x**4 + y**4 + z**4))


def m_axial(x, y, z):
    return np.exp(-x*x - y*y - z*z) * (1 + 0.5 * z**2)


contact = 8 * pi / 3                   # both densities have m(0) = 1
field_cubic, dipole_cubic = nuclear_field(m_cubic)
field_axial, dipole_axial = nuclear_field(m_axial)
assert abs(field_cubic - contact) < 1e-5
assert abs(dipole_cubic) < 1e-8
assert abs(field_axial - contact - dipole_axial) < 1e-5
assert abs(dipole_axial) > 0.1         # without cubic symmetry it survives


# ---------- Bloch states in plane waves ----------
def make_crystal(depth, cutoff):
    rng = range(-6, 7)
    hkl = np.array([(i, j, l) for i in rng for j in rng for l in rng
                    if (i + j + l) % 2 == 0 and i*i + j*j + l*l <= cutoff])
    G = recip * hkl
    dG2 = np.sum((G[:, None, :] - G[None, :, :])**2, axis=2)
    V = -depth * (2 * pi * well_width**2)**1.5 / Omega
    return G, V * np.exp(-well_width**2 * dG2 / 2)


def bloch(crystal, k):
    """Energy, group velocity and density at the nucleus, lowest band."""
    G, V = crystal
    q = G + k
    H = V + np.diag(0.5 * np.sum(q**2, axis=1))
    e, vec = eigh(H, subset_by_index=[0, 0])
    vec = vec[:, 0]
    return e[0], (vec**2) @ q, np.sum(vec)**2 / Omega


def directions(order):
    """Quadrature over 1/48 of the sphere; weights scaled to 4 pi."""
    x, w = np.polynomial.legendre.leggauss(order)
    x, w = (x + 1) / 2, w / 2
    dirs, weights = [], []
    for p, wp in zip(x, w):
        for t, wt in zip(x, w):
            n = np.array([p, p * t, 1.0])
            size = np.linalg.norm(n)
            dirs.append(n / size)
            weights.append(48 * wp * wt * p / size**3)
    return np.array(dirs), np.array(weights)


def fermi_surface(crystal, angular, energy, start=None):
    dirs, weights = angular
    radii = np.full(len(dirs), 0.45) if start is None else start.copy()
    v_rad, v_abs, dens = (np.zeros(len(dirs)) for _ in range(3))
    for i, n in enumerate(dirs):
        for _ in range(40):
            e, v, rho = bloch(crystal, radii[i] * n)
            change = (energy - e) / (v @ n)
            radii[i] = min(max(radii[i] + change, 0.2), 0.545)
            if abs(change) < 1e-10:
                break
        else:
            raise AssertionError("Fermi radius not found")
        v_rad[i], v_abs[i], dens[i] = v @ n, np.linalg.norm(v), rho
    cell = Omega / (8 * pi**3)
    shell = weights * radii**2 / v_rad             # dS/|grad E|
    area = shell * v_abs                           # dS
    return {"count": cell * np.sum(weights * radii**3) / 3,
            "dos": 2 * cell * np.sum(shell),
            "P": np.sum(shell * dens) / np.sum(shell),
            "P_area": np.sum(area * dens) / np.sum(area),
            "radii": radii, "dens": dens}


def find_fermi_level(crystal, angular):
    energy, fs = 0.08, None
    for _ in range(12):
        fs = fermi_surface(crystal, angular, energy,
                           None if fs is None else fs["radii"])
        change = (1 - 2 * fs["count"]) / fs["dos"]
        if abs(change) < 1e-10:
            return energy, fs
        energy += change
    raise AssertionError("Fermi level not found")


angular = directions(5)
assert abs(np.sum(angular[1]) / (4 * pi) - 1) < 1e-5

# ---------- free-electron limit ----------
E_free, free = find_fermi_level(make_crystal(0.0, 4), angular)
kF_free = (3 * pi**2 / Omega)**(1 / 3)
K_free_code = contact * mu_B**2 * free["dos"] * free["P"]
K_free = 2 * alpha**2 * kF_free / (3 * pi)
assert abs(K_free_code / K_free - 1) < 1e-4

# ---------- Fermi-surface formula for the model crystal ----------
crystal = make_crystal(well_depth, 18)
E_F, fs = find_fermi_level(crystal, angular)
dos, P_F = fs["dos"], fs["P"]
chi_at = mu_B**2 * dos
K_gauss = contact * chi_at * P_F
chi_at_SI = const.mu_0 * mu_B_SI**2 * dos / hartree       # m^3
K_SI = (2 / 3) * chi_at_SI * P_F / bohr**3
assert abs(K_SI / K_gauss - 1) < 1e-7
assert abs(chi_at_SI / bohr**3 / (4 * pi * chi_at) - 1) < 1e-7

# ---------- direct road: fill the two spin bands in a finite field ----------
h = 0.001                              # mu_B B0
B0_tesla = h * hartree / mu_B_SI
mu = E_F
up = down = fs
for _ in range(6):
    up = fermi_surface(crystal, angular, mu + h, up["radii"])
    down = fermi_surface(crystal, angular, mu - h, down["radii"])
    excess = up["count"] + down["count"] - 1
    if abs(excess) < 1e-9:
        break
    mu -= excess / dos
assert abs(excess) < 1e-9


def occupied_density(radii):
    """Density at the nucleus of one spin, summed over the filled volume."""
    x, w = np.polynomial.legendre.leggauss(14)
    total = 0.0
    for n, weight, kF in zip(*angular, radii):
        for k, wk in zip(kF * (x + 1) / 2, kF * w / 2):
            total += weight * wk * k**2 * bloch(crystal, k * n)[2]
    return Omega / (8 * pi**3) * total


delta_N = up["count"] - down["count"]
delta_rho = occupied_density(up["radii"]) - occupied_density(down["radii"])
field_tesla = (2 / 3) * const.mu_0 * mu_B_SI * delta_rho / bohr**3
K_direct = field_tesla / B0_tesla
P_direct = delta_rho / delta_N
assert abs(delta_N / (dos * h) - 1) < 1e-3       # O(h^2) remains
assert abs(K_direct / K_gauss - 1) < 1e-3        # O(h^2) remains
assert abs(fs["P_area"] - P_direct) > 5 * abs(P_F - P_direct)

# ---------- closed surface, one occupied band ----------
G, V = crystal
k_face = 0.5 * recip * np.array([1.0, 1.0, 0.0])
H_face = V + np.diag(0.5 * np.sum((G + k_face)**2, axis=1))
E_face = eigh(H_face, eigvals_only=True, subset_by_index=[0, 1])
assert E_face[0] > E_F + h

# ---------- convergence: larger basis, then more directions ----------
big = fermi_surface(make_crystal(well_depth, 28), angular, E_F, fs["radii"])
fine = fermi_surface(crystal, directions(6), E_F)
basis_P, basis_dos = big["P"] / P_F - 1, big["dos"] / dos - 1
angle_P, angle_dos = fine["P"] / P_F - 1, fine["dos"] / dos - 1
assert abs(basis_P) < 3e-3, f"basis, P_F: {basis_P:.2e}"
assert abs(basis_dos) < 3e-3, f"basis, N(E_F): {basis_dos:.2e}"
assert abs(angle_P) < 3e-3, f"directions, P_F: {angle_P:.2e}"
assert abs(angle_dos) < 3e-3, f"directions, N(E_F): {angle_dos:.2e}"

print("FIELD AT THE NUCLEUS FOR m(0) = 1 (Gaussian, units of m(0))")
print(f"8 pi/3                               {contact:.6f}")
print(f"Biot-Savart field, cubic m           {field_cubic:.6f}")
print(f"Biot-Savart field, axial m           {field_axial:.6f}")
print(f"dipole integral, axial m             {dipole_axial:.6f}")
print("MODEL CRYSTAL")
print(f"lattice constant                     {lattice:.1f} bohr")
print(f"atomic volume                        {Omega:.1f} bohr^3")
print(f"well depth                           {well_depth:.2f} hartree")
print(f"well width                           {well_width:.2f} bohr")
print(f"plane waves                          {len(G)}")
print(f"Fermi energy                         {E_F:.5f} hartree")
print(f"lowest band at zone-face centre N    {E_face[0]:.5f} hartree")
print(f"second band at N                     {E_face[1]:.5f} hartree")
print(f"smallest sampled Fermi radius        {fs['radii'].min():.4f} bohr^-1")
print(f"largest sampled Fermi radius         {fs['radii'].max():.4f} bohr^-1")
print(f"N(E_F), both spins, per atom         {dos:.4f} hartree^-1")
print(f"smallest sampled |psi(0)|^2          {fs['dens'].min():.6f} bohr^-3")
print(f"largest sampled |psi(0)|^2           {fs['dens'].max():.6f} bohr^-3")
print(f"P_F, weight dS/|grad E|              {P_F:.6e} bohr^-3")
print(f"plain area average                   {fs['P_area']:.6e} bohr^-3")
print(f"enhancement Omega P_F                {Omega * P_F:.4f}")
print(f"Bohr magneton, Gaussian a.u.         {mu_B:.6e}")
print(f"chi per atom, Gaussian               {chi_at:.5e} bohr^3")
print(f"chi per volume, Gaussian             {chi_at / Omega:.5e}")
print(f"chi per atom, SI                     {chi_at_SI:.5e} m^3")
print(f"chi per volume, SI                   {4*pi*chi_at/Omega:.5e}")
print(f"P_F in SI                            {P_F / bohr**3:.5e} m^-3")
print(f"K, Gaussian formula                  {K_gauss * 1e6:.4f} ppm")
print(f"K, SI formula                        {K_SI * 1e6:.4f} ppm")
print("DIRECT FILLING OF THE SPIN BANDS")
print(f"mu_B B0                              {h:.4f} hartree")
print(f"B0                                   {B0_tesla:.2f} T")
print(f"chemical potential shift             {mu - E_F:.3e} hartree")
print(f"spin imbalance per atom              {delta_N:.6e}")
print(f"N(E_F) mu_B B0                       {dos * h:.6e}")
print(f"spin density at nucleus              {delta_rho:.6e} bohr^-3")
print(f"ratio density/imbalance              {P_direct:.6e} bohr^-3")
print(f"contact field                        {field_tesla * 1e3:.5f} mT")
print(f"K, direct                            {K_direct * 1e6:.4f} ppm")
print(f"relative difference from formula     {K_direct / K_gauss - 1:.2e}")
print("FREE-ELECTRON LIMIT AND CONVERGENCE")
print(f"free-electron k_F                    {kF_free:.5f} bohr^-1")
print(f"free-electron K, closed form         {K_free * 1e6:.4f} ppm")
print(f"free-electron K, surface integral    {K_free_code * 1e6:.4f} ppm")
print(f"larger basis, change of P_F          {basis_P:.2e}")
print(f"larger basis, change of N(E_F)       {basis_dos:.2e}")
print(f"more directions, change of P_F       {angle_P:.2e}")
print(f"more directions, change of N(E_F)    {angle_dos:.2e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
FIELD AT THE NUCLEUS FOR m(0) = 1 (Gaussian, units of m(0))
8 pi/3                               8.377580
Biot-Savart field, cubic m           8.377580
Biot-Savart field, axial m           9.215338
dipole integral, axial m             0.837758
MODEL CRYSTAL
lattice constant                     8.0 bohr
atomic volume                        256.0 bohr^3
well depth                           0.25 hartree
well width                           1.30 bohr
plane waves                          177
Fermi energy                         0.07945 hartree
lowest band at zone-face centre N    0.10236 hartree
second band at N                     0.13147 hartree
smallest sampled Fermi radius        0.4861 bohr^-1
largest sampled Fermi radius         0.4885 bohr^-1
N(E_F), both spins, per atom         13.2677 hartree^-1
smallest sampled |psi(0)|^2          0.008500 bohr^-3
largest sampled |psi(0)|^2           0.009487 bohr^-3
P_F, weight dS/|grad E|              8.979422e-03 bohr^-3
plain area average                   8.976201e-03 bohr^-3
enhancement Omega P_F                2.2987
Bohr magneton, Gaussian a.u.         3.648676e-03
chi per atom, Gaussian               1.76631e-04 bohr^3
chi per volume, Gaussian             6.89966e-07
chi per atom, SI                     3.28913e-34 m^3
chi per volume, SI                   8.67036e-06
P_F in SI                            6.05961e+28 m^-3
K, Gaussian formula                  13.2872 ppm
K, SI formula                        13.2872 ppm
DIRECT FILLING OF THE SPIN BANDS
mu_B B0                              0.0010 hartree
B0                                   470.10 T
chemical potential shift             -3.022e-06 hartree
spin imbalance per atom              1.326772e-02
N(E_F) mu_B B0                       1.326773e-02
spin density at nucleus              1.191393e-04 bohr^-3
ratio density/imbalance              8.979635e-03 bohr^-3
contact field                        6.24651 mT
K, direct                            13.2875 ppm
relative difference from formula     2.28e-05
FREE-ELECTRON LIMIT AND CONVERGENCE
free-electron k_F                    0.48722 bohr^-1
free-electron K, closed form         5.5058 ppm
free-electron K, surface integral    5.5057 ppm
larger basis, change of P_F          3.61e-04
larger basis, change of N(E_F)       2.00e-07
more directions, change of P_F       2.05e-06
more directions, change of N(E_F)    4.42e-06
ALL CHECKS PASSED
```
